# Fitting an Alkyl Torsion Without Counting Nonbonded Energy Twice: a program that tests the result

```python
"""Torsion fit for the C-C-S-C dihedral phi of ethyl methyl sulfide.

Result under test: if E(phi) is a relaxed reference scan and W(phi) is the
relaxed energy of a force field WITHOUT its torsion term V(phi), then V must be
fitted to E - W.  Fitting V to E counts the nonbonded energy twice and shifts
the profile by the Fourier projection of W.

Symbols: q = 30 internal coordinates (11 lengths, 10 angles, 9 dihedrals),
E = density-fitted RHF/STO-3G energy, U0 = force field without V,
W = min of U0 at fixed phi, N = nonbonded energy at the reference geometry,
V1..V3 = torsion coefficients.
Internal work is in atomic units; printed energies are in meV.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.sparse.csgraph import shortest_path
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
HARTREE_EV = const.value('Hartree energy in eV')
MEV = 1000 * HARTREE_EV
BOHR_NM = const.value('Bohr radius') * 1e9
KB = const.value('Boltzmann constant in eV/K') / HARTREE_EV
KJ_PER_MEV = const.e * const.N_A * 1e-6
deg = np.pi / 180
ang = 0.1 / BOHR_NM

# ---------- geometry from internal coordinates ----------
SYMBOLS = ['S', 'C', 'C', 'C'] + ['H'] * 8
# atom: (bonded to, angle with, dihedral with)
REFS = {3: (0, 1, 2), 4: (1, 0, 2), 5: (1, 0, 2), 6: (2, 1, 0),
        7: (2, 1, 6), 8: (2, 1, 6), 9: (3, 0, 1), 10: (3, 0, 9),
        11: (3, 0, 9)}
NQ, PHI, CHI_C, CHI_S = 30, 21, 24, 27
NOT_PHI = np.array([i for i in range(NQ) if i != PHI])
ALL = np.arange(NQ)


def cross(a, b):
    return np.stack([a[:, 1] * b[:, 2] - a[:, 2] * b[:, 1],
                     a[:, 2] * b[:, 0] - a[:, 0] * b[:, 2],
                     a[:, 0] * b[:, 1] - a[:, 1] * b[:, 0]], axis=1)


def unit(v):
    return v / np.sqrt(np.sum(v * v, axis=-1, keepdims=True))


def build(q):
    """Cartesian positions for a batch of internal coordinate sets."""
    q = np.atleast_2d(q)
    x = np.zeros((len(q), 12, 3))
    x[:, 1, 0] = q[:, 0]
    x[:, 2, 0] = q[:, 0] - q[:, 1] * np.cos(q[:, 11])
    x[:, 2, 1] = q[:, 1] * np.sin(q[:, 11])
    for atom, (c, b, a) in REFS.items():
        r = q[:, atom - 1, None]
        th = q[:, atom + 9, None]
        di = q[:, atom + 18, None]
        along = unit(x[:, c] - x[:, b])
        normal = unit(cross(x[:, b] - x[:, a], along))
        side = cross(normal, along)
        x[:, atom] = x[:, c] + r * (-np.cos(th) * along + np.sin(th)
                                    * (np.cos(di) * side + np.sin(di) * normal))
    return x


def displaced(q, h):
    return np.vstack([q + h * np.eye(NQ), q - h * np.eye(NQ)])


guess_q = np.array([1.80 * ang, 1.54 * ang, 1.80 * ang] + [1.09 * ang] * 8
                   + [110 * deg, 98 * deg] + [110 * deg] * 8
                   + [180 * deg, 120 * deg, -120 * deg] * 3)

# ---------- reference energy ----------
memory = {'dm': None, 'gradients': 0, 'last': None}


def run_scf(q, basis='sto-3g', guess=None, fitted=True):
    xyz = build(q)[0]
    mol = gto.M(atom=[(s, tuple(p)) for s, p in zip(SYMBOLS, xyz)],
                unit='Bohr', basis=basis, verbose=0)
    mf = scf.RHF(mol)
    if fitted:
        mf = mf.density_fit(auxbasis='def2-universal-jkfit')
    mf.chkfile = None
    mf.conv_tol = 1e-9
    mf.kernel(dm0=guess)
    assert mf.converged
    return mf


def reference(q):
    mf = run_scf(q, guess=memory['dm'])
    memory['dm'] = mf.make_rdm1()
    memory['gradients'] += 1
    gx = mf.nuc_grad_method().kernel().ravel()
    moved = build(displaced(q, 1e-4)).reshape(2 * NQ, -1)
    g = (moved[:NQ] - moved[NQ:]) @ gx / 2e-4
    memory['last'] = (q.copy(), g)
    return mf.e_tot, g


def relax(function, start, free, inverse, tolerance, limit=150):
    """BFGS; ends when the predicted remaining energy drop is small, and
    includes that last predicted drop and step in the result."""
    q = start.copy()
    e, g = function(q)
    g = g[free]
    one = np.eye(len(free))
    for _ in range(limit):
        step = -inverse @ g
        if -0.5 * g @ step < tolerance:
            q[free] += step
            return q, e + 0.5 * g @ step, inverse
        step = step * min(1.0, 0.3 / np.max(np.abs(step)))
        trial = q.copy()
        trial[free] += step
        e_new, g_new = function(trial)
        g_new = g_new[free]
        y = g_new - g
        sy = step @ y
        if sy > 1e-13:
            a = one - np.outer(step, y) / sy
            inverse = a @ inverse @ a.T + np.outer(step, step) / sy
        elif e_new > e:
            inverse = inverse * 0.25
        if e_new <= e + 1e-9:
            q, e, g = trial, e_new, g_new
    raise RuntimeError('relaxation did not converge')


# ---------- force field without the torsion term ----------
BONDS = np.array([(0, 1), (1, 2), (0, 3), (1, 4), (1, 5), (2, 6), (2, 7),
                  (2, 8), (3, 9), (3, 10), (3, 11)])
adjacency = np.zeros((12, 12))
for i, j in BONDS:
    adjacency[i, j] = adjacency[j, i] = 1
ANGLES = np.array([(i, c, j) for c in range(12) for i, j in
                   itertools.combinations(np.flatnonzero(adjacency[c]), 2)])
separation = shortest_path(adjacency, unweighted=True)
PAIRS = np.array([(i, j) for i, j in itertools.combinations(range(12), 2)
                  if separation[i, j] >= 3])
P, Q = PAIRS.T
SCALE14 = 0.5
pair_scale = np.where(separation[P, Q] == 3, SCALE14, 1.0)
SIGMA_NM = {'S': 0.36, 'C': 0.35, 'H': 0.25}
EPS_MEV = {'S': 15.0, 'C': 3.0, 'H': 1.3}
CHARGE = np.array([-0.30, 0.03, -0.18, -0.03] + [0.06] * 8)
assert abs(CHARGE.sum()) < 1e-12
sigma = np.array([SIGMA_NM[s] for s in SYMBOLS]) / BOHR_NM
eps = np.array([EPS_MEV[s] for s in SYMBOLS]) / MEV
pair_sigma = np.sqrt(sigma[P] * sigma[Q])
pair_eps = np.sqrt(eps[P] * eps[Q])
K_HEAVY, K_CH = 2000.0, 3000.0            # eV/nm^2
K_ANG_HEAVY, K_ANG_H = 5.0, 3.0           # eV/rad^2
V_END_C, V_END_S = 100.0, 60.0            # meV, end-methyl torsions
k_bond = np.array([K_CH if max(b) > 3 else K_HEAVY for b in BONDS])
k_bond = k_bond * BOHR_NM**2 / HARTREE_EV
k_angle = np.array([K_ANG_H if max(a) > 3 else K_ANG_HEAVY for a in ANGLES])
k_angle = k_angle / HARTREE_EV


def lengths_and_angles(x):
    r = np.linalg.norm(x[:, BONDS[:, 0]] - x[:, BONDS[:, 1]], axis=-1)
    u = unit(x[:, ANGLES[:, 0]] - x[:, ANGLES[:, 1]])
    v = unit(x[:, ANGLES[:, 2]] - x[:, ANGLES[:, 1]])
    return r, np.arccos(np.clip(np.sum(u * v, axis=-1), -1, 1))


rest = {'values': lengths_and_angles(build(guess_q))}


def field_parts(q):
    """Bonded and nonbonded energies of U0 for a batch of q."""
    q = np.atleast_2d(q)
    x = build(q)
    r, th = lengths_and_angles(x)
    r0, th0 = rest['values']
    bonded = 0.5 * ((r - r0)**2 @ k_bond + (th - th0)**2 @ k_angle)
    bonded += 0.5 * V_END_C / MEV * (1 + np.cos(3 * q[:, CHI_C]))
    bonded += 0.5 * V_END_S / MEV * (1 + np.cos(3 * q[:, CHI_S]))
    d = np.linalg.norm(x[:, P] - x[:, Q], axis=-1)
    s6 = (pair_sigma / d)**6
    pair = 4 * pair_eps * (s6**2 - s6) + CHARGE[P] * CHARGE[Q] / d
    return bonded, pair @ pair_scale


def cosines(phi, top=3):
    return np.cos(np.multiply.outer(phi, np.arange(top + 1)))


def make_field(nonbonded_factor=1.0, torsion=None):
    def function(q):
        batch = np.vstack([q, displaced(q, 1e-4)])
        bonded, nonbonded = field_parts(batch)
        e = bonded + nonbonded_factor * nonbonded
        if torsion is not None:
            e = e + cosines(batch[:, PHI]) @ torsion
        return e[0], (e[1:NQ + 1] - e[NQ + 1:]) / 2e-4
    return function


# bonded Hessian: first guess of the curvature in every relaxation
bonded_only = make_field(0.0)
slopes = np.array([bonded_only(p)[1] for p in displaced(guess_q, 1e-3)])
hessian = (slopes[:NQ] - slopes[NQ:]) / 2e-3
hessian = 0.5 * (hessian + hessian.T)[np.ix_(NOT_PHI, NOT_PHI)]
assert np.linalg.eigvalsh(hessian)[0] > 0
inverse_fixed = np.linalg.inv(hessian)
inverse_all = np.zeros((NQ, NQ))
inverse_all[np.ix_(NOT_PHI, NOT_PHI)] = inverse_fixed
inverse_all[PHI, PHI] = 100.0


def relaxed_field(phi, start, factor=1.0):
    q = start.copy()
    q[PHI] = phi
    return relax(make_field(factor), q, NOT_PHI, inverse_fixed, 1e-9)[:2]


# ---------- relaxed scans ----------
geometry, energy, W, N, field_geometry = {}, {}, {}, {}, {}
HELD = 90                                  # kept out of the fit
# the reference level is stiffer than the force field: factor 1.5
geometry[180], energy[180], inv_now = relax(
    reference, guess_q, NOT_PHI, inverse_fixed / 1.5, 2e-6)
rest['values'] = lengths_and_angles(build(geometry[180]))

field_angles = np.arange(180, -1, -18)
q_now = geometry[180]
for angle in field_angles:
    q_now, W[angle] = relaxed_field(angle * deg, q_now)
    field_geometry[angle] = q_now

previous = 180
for angle in (144, 108, 90, 72, 36, 0):
    start = (geometry[previous] + field_geometry[angle]
             - field_geometry[previous])
    start[PHI] = angle * deg
    geometry[angle], energy[angle], inv_now = relax(
        reference, start, NOT_PHI, inv_now, 4e-5)
    if angle == 36:
        q_torque, g_torque = memory['last']
        dm_torque = memory['dm']
    previous = angle

# tighter relaxation of the syn point
loose = energy[0]
geometry[0], energy[0], inv_now = relax(reference, geometry[0], NOT_PHI,
                                        inv_now, 2e-6)
tight_change = (energy[0] - loose) * MEV
assert abs(tight_change) < 1.0
for angle in geometry:
    N[angle] = field_parts(geometry[angle])[1][0]

# analytic torque against finite differences of the energy
shift = np.zeros(NQ)
shift[PHI] = 0.02
torque_fd = (run_scf(q_torque + shift, guess=dm_torque).e_tot
             - run_scf(q_torque - shift, guess=dm_torque).e_tot) / 0.04
assert abs(g_torque[PHI] - torque_fd) < 3e-5
rigid = geometry[180].copy()
rigid[PHI] = 0.0
rigid_barrier = run_scf(rigid, guess=memory['dm']).e_tot - energy[180]
assert rigid_barrier > energy[0] - energy[180]

# density fitting against four-centre integrals
four_centre = [run_scf(geometry[a], guess=memory['dm'], fitted=False).e_tot
               for a in (0, 180)]
fitting_error = (energy[0] - energy[180]
                 - four_centre[0] + four_centre[1]) * MEV
assert abs(fitting_error) < 1.0

# cause of the variation of W: switch the nonbonded terms off
flat = [relaxed_field(a * deg, field_geometry[a], 0.0)[1]
        for a in (0, 72, 180)]
flat_spread = np.ptp(flat) * MEV
assert flat_spread < 0.01

# ---------- Fourier fits ----------
nodes = np.arange(0, 181, 36)
phi_nodes = nodes * deg
weights = np.array([0.5, 1, 1, 1, 1, 0.5])
E_n, W_n, N_n = (np.array([d[a] for a in nodes]) for d in (energy, W, N))
E_n = E_n - energy[180]


def fit(target):
    root = np.sqrt(weights)
    return np.linalg.lstsq(root[:, None] * cosines(phi_nodes),
                           root * target, rcond=None)[0]


def coefficients(c):
    return 2 * np.array([c[1], -c[2], c[3]]) * MEV


c_right, c_double, c_bare = fit(E_n - W_n), fit(E_n), fit(E_n - N_n)
# coefficient shift against explicit cosine sums over W
sums = np.array([np.sum(weights * W_n * np.cos(n * phi_nodes)) * 2 / 5
                 for n in range(4)])
sums[0] /= 2
assert np.max(np.abs(c_double - c_right - sums)) < 1e-11


def profile(c, w=W_n, phi=phi_nodes):
    zero = W[180] + cosines(np.pi, len(c) - 1) @ c
    return (w + cosines(phi, len(c) - 1) @ c - zero) * MEV


E_mev = E_n * MEV
right, double, bare = profile(c_right), profile(c_double), profile(c_bare)
rms_right = np.sqrt(np.average((right - E_mev)**2, weights=weights))
rms_double = np.sqrt(np.average((double - E_mev)**2, weights=weights))
assert double[0] > E_mev[0]
assert abs(double[0] - E_mev[0]) > abs(right[0] - E_mev[0])

# scan point that took no part in the fit
held_E = (energy[HELD] - energy[180]) * MEV
held_right = profile(c_right, W[HELD], HELD * deg)
held_double = profile(c_double, W[HELD], HELD * deg)
assert abs(held_right - held_E) < KB * 300 * MEV
# six cosines through E - W, added to W, interpolate the reference
c_full = np.linalg.solve(cosines(phi_nodes, 5), E_n - W_n)
held_interp = profile(c_full, W[HELD], HELD * deg)
assert abs(held_interp - held_E) < 5.0

# free minimum of the whole force field against the 1D profile minimum
q_free, e_free, _ = relax(make_field(torsion=c_right), field_geometry[72],
                          ALL, inverse_all, 1e-9)
best = minimize_scalar(
    lambda p: relaxed_field(p, field_geometry[72])[1] + cosines(p) @ c_right,
    bounds=(40 * deg, 110 * deg), method='bounded', options={'xatol': 1e-3})
assert abs(e_free - best.fun) * MEV < 0.05
assert abs(q_free[PHI] - best.x) < 1.0 * deg
gauche_energy = (e_free - W[180] - cosines(np.pi) @ c_right) * MEV

# ---------- populations and neglected effects ----------
W_cos = np.linalg.solve(cosines(field_angles * deg, 10),
                        np.array([W[a] for a in field_angles]))
fine = np.linspace(0, np.pi, 721)
W_fine = cosines(fine, 10) @ W_cos


def area(f, x):
    return np.sum((f[1:] + f[:-1]) * np.diff(x)) / 2


def gauche_fraction(c, temperature):
    boltz = np.exp(-profile(c, W_fine, fine) / (KB * temperature * MEV))
    inside = fine <= 120 * deg + 1e-9
    return area(boltz[inside], fine[inside]) / area(boltz, fine)


mp2 = {}
for angle in (180, 72, 0):
    mf = run_scf(geometry[angle], '6-31g*')
    mp2[angle] = (mf.e_tot, mf.e_tot + mp.MP2(mf, frozen=8).kernel()[0])

series = W_cos.copy()
series[:6] += c_full
n = np.arange(11)
curvature = -np.sum(n**2 * np.cos(n * np.pi) * series)
x180 = build(geometry[180])[0]
mass = gto.M(atom=[(s, tuple(p)) for s, p in zip(SYMBOLS, x180)], unit='Bohr',
             basis='sto-3g', verbose=0).atom_mass_list(isotope_avg=True)
mass = np.array(mass) * const.atomic_mass / const.m_e
axis = unit(x180[1] - x180[0])
relative = x180 - x180[0]
off_axis = np.linalg.norm(relative - np.outer(relative @ axis, axis), axis=1)
ethyl, methyl = [2, 4, 5, 6, 7, 8], [3, 9, 10, 11]
i_ethyl = np.sum(mass[ethyl] * off_axis[ethyl]**2)
i_methyl = np.sum(mass[methyl] * off_axis[methyl]**2)
i_reduced = i_ethyl * i_methyl / (i_ethyl + i_methyl)
assert curvature > 0
quantum = np.sqrt(curvature / i_reduced)

# ---------- output ----------
print('Molecule CH3CH2-S-CH3, scan level density-fitted RHF/STO-3G')
print(f'gradient evaluations in scan: {memory["gradients"]}')
print('LJ sigma (nm):', SIGMA_NM)
print('LJ epsilon (meV):', EPS_MEV)
print('charges (e) S, CH2 C, ethyl CH3 C, S-CH3 C, H:', CHARGE[:5])
print(f'1-4 scale factor: {SCALE14}')
print(f'bond constants heavy, CH (eV/nm^2): {K_HEAVY:.0f}, {K_CH:.0f}')
print(f'angle constants heavy, with H (eV/rad^2): {K_ANG_HEAVY}, {K_ANG_H}')
print(f'end-methyl V3 on C-C, S-C (meV): {V_END_C:.0f}, {V_END_S:.0f}')
print('phi(deg)  E   W-W180  N-N180  right  double  (all meV)')
for k, a in enumerate(nodes):
    print(f'{a:4d} {E_mev[k]:8.1f} {(W_n[k]-W[180])*MEV:8.1f} '
          f'{(N_n[k]-N[180])*MEV:8.1f} {right[k]:8.1f} {double[k]:8.1f}')
for name, c in (('E-W (right)', c_right), ('E (double)', c_double),
                ('W itself', sums), ('E-N (bare)', c_bare)):
    v = coefficients(c)
    print(f'V1 V2 V3 from {name} (meV): {v[0]:.1f} {v[1]:.1f} {v[2]:.1f}')
print(f'weighted rms error right, double (meV): '
      f'{rms_right:.2f}, {rms_double:.2f}')
for name, b in (('reference', E_mev[0]), ('right fit', right[0]),
                ('double counted', double[0]), ('bare N recipe', bare[0])):
    print(f'syn barrier {name}: {b:.1f} meV = {b*KJ_PER_MEV:.2f} kJ/mol')
print(f'double-counting error of syn barrier: '
      f'{100*(double[0]/E_mev[0]-1):.1f} %')
print(f'rigid-rotation syn barrier: {rigid_barrier*MEV:.1f} meV')
print(f'syn energy change on tighter relaxation: {tight_change:.3f} meV')
print(f'density-fitting error of syn barrier: {fitting_error:.3f} meV')
parts = [np.array(field_parts(field_geometry[a]))[:, 0] for a in (0, 180)]
parts = (parts[0] - parts[1]) * MEV
print(f'W syn-anti split bonded, nonbonded (meV): '
      f'{parts[0]:.1f}, {parts[1]:.1f}')
print(f'spread of W with nonbonded off: {flat_spread:.5f} meV')
cc = [np.linalg.norm(build(geometry[a])[0][2] - build(geometry[a])[0][3])
      * BOHR_NM for a in (0, 180)]
print(f'end C...C distance syn, anti (nm): {cc[0]:.4f}, {cc[1]:.4f}')
csc = [geometry[a][12] / deg for a in (0, 180)]
ccs = [geometry[a][11] / deg for a in (0, 180)]
print(f'C-S-C angle syn, anti (deg): {csc[0]:.1f}, {csc[1]:.1f}')
print(f'C-C-S angle syn, anti (deg): {ccs[0]:.1f}, {ccs[1]:.1f}')
print(f'held-out {HELD} deg: E, right, double (meV): '
      f'{held_E:.1f}, {held_right:.1f}, {held_double:.1f}')
print(f'W plus six-cosine interpolation at {HELD} deg: {held_interp:.1f} meV')
print(f'free gauche minimum, right fit: {q_free[PHI]/deg:.1f} deg, '
      f'{gauche_energy:.1f} meV')
for T in (300, 900):
    f = [100 * gauche_fraction(c, T) for c in (c_full, c_right, c_double)]
    print(f'gauche share at {T} K: E, right, double (%): '
          f'{f[0]:.1f}, {f[1]:.1f}, {f[2]:.1f}')
for a in (72, 0):
    d = [(mp2[a][k] - mp2[180][k]) * MEV for k in (0, 1)]
    print(f'{a} deg energy, RHF and MP2 in 6-31G(d) (meV): '
          f'{d[0]:.1f}, {d[1]:.1f}')
print(f'torsional quantum at anti, C-S axis fixed in space: {quantum*MEV:.1f} meV')
ratio = quantum / (KB * 300)
print(f'quantum/kT at 300 K: {ratio:.2f}; ratio^2/24: {ratio**2/24:.4f}')
print('all assertions hold')
```

It prints:

```
Molecule CH3CH2-S-CH3, scan level density-fitted RHF/STO-3G
gradient evaluations in scan: 19
LJ sigma (nm): {'S': 0.36, 'C': 0.35, 'H': 0.25}
LJ epsilon (meV): {'S': 15.0, 'C': 3.0, 'H': 1.3}
charges (e) S, CH2 C, ethyl CH3 C, S-CH3 C, H: [-0.3   0.03 -0.18 -0.03  0.06]
1-4 scale factor: 0.5
bond constants heavy, CH (eV/nm^2): 2000, 3000
angle constants heavy, with H (eV/rad^2): 5.0, 3.0
end-methyl V3 on C-C, S-C (meV): 100, 60
phi(deg)  E   W-W180  N-N180  right  double  (all meV)
   0    191.4     84.1     17.0    191.4    275.4
  36     95.4     48.4      6.9     94.9    143.4
  72      9.8      2.5     -8.5      9.5     12.0
 108     59.8      0.4     -0.5     59.6     60.0
 144     50.1      4.4      4.4     49.5     54.0
 180      0.0      0.0      0.0      0.0      0.0
V1 V2 V3 from E-W (right) (meV): 31.0 -22.7 76.3
V1 V2 V3 from E (double) (meV): 93.6 -67.5 97.7
V1 V2 V3 from W itself (meV): 62.6 -44.8 21.4
V1 V2 V3 from E-N (bare) (meV): 87.2 -52.1 86.3
weighted rms error right, double (meV): 0.40, 34.19
syn barrier reference: 191.4 meV = 18.47 kJ/mol
syn barrier right fit: 191.4 meV = 18.47 kJ/mol
syn barrier double counted: 275.4 meV = 26.57 kJ/mol
syn barrier bare N recipe: 257.6 meV = 24.85 kJ/mol
double-counting error of syn barrier: 43.8 %
rigid-rotation syn barrier: 534.1 meV
syn energy change on tighter relaxation: 0.094 meV
density-fitting error of syn barrier: -0.003 meV
W syn-anti split bonded, nonbonded (meV): 62.0, 22.1
spread of W with nonbonded off: 0.00000 meV
end C...C distance syn, anti (nm): 0.2989, 0.4141
C-S-C angle syn, anti (deg): 103.5, 98.1
C-C-S angle syn, anti (deg): 118.1, 110.8
held-out 90 deg: E, right, double (meV): 24.9, 25.8, 22.9
W plus six-cosine interpolation at 90 deg: 25.8 meV
free gauche minimum, right fit: 73.8 deg, 9.3 meV
gauche share at 300 K: E, right, double (%): 54.0, 54.0, 51.8
gauche share at 900 K: E, right, double (%): 59.7, 59.7, 57.3
72 deg energy, RHF and MP2 in 6-31G(d) (meV): 18.1, 3.5
0 deg energy, RHF and MP2 in 6-31G(d) (meV): 199.6, 190.8
torsional quantum at anti, C-S axis fixed in space: 8.1 meV
quantum/kT at 300 K: 0.31; ratio^2/24: 0.0041
all assertions hold
```
